# Subspace Iteration: Convergence Rates Independent of Gaps Inside the Block

A particle in a symmetric double well has low levels that come in pairs. The two members of a pair differ by a tunnelling splitting, which can be thousands of times smaller than the distance to the next pair. Suppose the lowest few eigenvectors are wanted and the Hamiltonian can only be applied to vectors. Repeated application of a filter to one vector amplifies both members of the lowest pair almost equally, so it separates them very slowly. If several vectors are filtered together and the Hamiltonian is then diagonalized within their span, the small splitting no longer sets the speed. The question is what does set it, and what price the splitting still exacts.

Let \(A\) be a Hermitian \(n\times n\) matrix with \(Au_j=\lambda_ju_j\), orthonormal \(u_j\), and \(\lambda_1\le\dots\le\lambda_n\). The filter is a real polynomial \(p\), and \(\mu_j=p(\lambda_j)\) are the filtered eigenvalues. The lowest \(m\) eigenvectors are wanted, and the filter is assumed to favour them in order:

\[
|\mu_1|\ge\dots\ge|\mu_m|>M,\qquad M=\max_{j>m}|\mu_j| .
\]

The number \(M\) is the \((m+1)\)-th filtered eigenvalue when these are ordered by modulus. It need not be \(|p(\lambda_{m+1})|\), because a filter may oscillate over the unwanted levels.

One sweep takes a block \(X\) of \(m\) columns, forms \(p(A)X\), orthonormalizes it to \(Q\), and diagonalizes the small matrix \(Q^\dagger AQ\). This last operation is the Rayleigh-Ritz step. Its eigenvalues \(\theta_1\le\dots\le\theta_m\) are the Ritz values, and its eigenvectors, carried back by \(Q\), are the orthonormal Ritz vectors \(y_1,\dots,y_m\), which form the next block. Orthonormalization and rotation multiply the block from the right by invertible \(m\times m\) matrices. They change the basis but not the span, so after \(k\) sweeps the subspace is

\[
S_k=\operatorname{range}\,p(A)^kX_0 .
\]

The proof therefore has two parts: how close \(u_i\) lies to \(S_k\), and how well the Rayleigh-Ritz step finds it there.

Put the wanted eigenvectors into \(U_1=(u_1,\dots,u_m)\) and the others into \(U_2\). Let \(\Lambda_1,\Lambda_2\) be the diagonal matrices of the corresponding \(\lambda_j\), and \(D_1,D_2\) those of the \(\mu_j\). Write \(X_0=U_1B+U_2C\) with \(B=U_1^\dagger X_0\) and \(C=U_2^\dagger X_0\), and assume that \(B\) is invertible. This can fail for a reason of symmetry: a block of even functions in a symmetric well never acquires an odd component, since \(p(A)\) preserves parity. The filter acts on each eigenvector separately, so

\[
p(A)^kX_0=U_1D_1^kB+U_2D_2^kC .
\]

Every \(|\mu_i|\) with \(i\le m\) exceeds \(M\ge0\), so \(D_1\) is invertible. Multiplication from the right by \(B^{-1}D_1^{-k}\) leaves the span unchanged and gives the basis

\[
Z_k=U_1+U_2T_k,\qquad T_k=D_2^k\,T_0\,D_1^{-k},\qquad T_0=CB^{-1}.
\]

Let the rows of \(T_k\) carry the labels \(j>m\) of the unwanted levels. Its elements are

\[
(T_k)_{ji}=\left(\frac{\mu_j}{\mu_i}\right)^{k}(T_0)_{ji}.
\]

Column \(i\) contains \(\mu_i\) and the unwanted \(\mu_j\), but no other wanted filtered eigenvalue. This is where the gaps inside the block drop out. Within the \(m\)-dimensional span there is a combination free of all wanted eigenvectors except \(u_i\), and its contamination shrinks at a rate fixed by \(\mu_i\) and the outside alone.

Let \(t_i=T_ke_i\) be that column, \(t_i^{(0)}\) its initial value, and \(\varphi_i\) the angle between \(u_i\) and \(S_k\). The vector \(Z_ke_i=u_i+U_2t_i\) lies in \(S_k\) and has squared norm \(1+\|t_i\|^2\). The sine of its angle to \(u_i\) is \(\|t_i\|/\sqrt{1+\|t_i\|^2}\), and \(\varphi_i\) cannot be larger than this angle. Hence

\[
\sin\varphi_i\le\frac{\|t_i\|}{\sqrt{1+\|t_i\|^2}}\le\left(\frac{M}{|\mu_i|}\right)^{k}\|t_i^{(0)}\| .
\]

To see whether the rate is sharp, a lower bound is needed. Drop the index \(k\) on \(T\) and \(Z\). Since \(Z^\dagger Z=1+T^\dagger T\), the orthogonal projector on \(S_k\) is \(P=Z(1+T^\dagger T)^{-1}Z^\dagger\), and \(Z^\dagger u_i=e_i\). Therefore

\[
\begin{aligned}
\sin^2\varphi_i&=1-u_i^\dagger Pu_i
=e_i^\dagger\left[1-(1+T^\dagger T)^{-1}\right]e_i\\
&=e_i^\dagger T^\dagger T(1+T^\dagger T)^{-1}e_i
=t_i^\dagger(1+TT^\dagger)^{-1}t_i .
\end{aligned}
\]

The last equality uses \(T(1+T^\dagger T)^{-1}=(1+TT^\dagger)^{-1}T\), which follows from \((1+TT^\dagger)T=T(1+T^\dagger T)\). The smallest eigenvalue of \((1+TT^\dagger)^{-1}\) is at least \(1/(1+\|T\|^2)\), with \(\|T\|\) the spectral norm, so

\[
\sin\varphi_i\ge\frac{\|t_i\|}{\sqrt{1+\|T_k\|^2}} .
\]

Since \(\|T_k\|\le(M/|\mu_m|)^k\|T_0\|\to0\), the two bounds close on \(\|t_i\|\). If \(M>0\) and \(t_i^{(0)}\) has a component on a level with \(|\mu_j|=M\), the factor per sweep tends to \(M/|\mu_i|\). Without such a component convergence is faster.

The Ritz values come next, because the Ritz vectors are labelled by them. The min-max principle on a subspace gives \(\theta_i\ge\lambda_i\). It also says that \(\theta_i\) is at most the largest Rayleigh quotient on any \(i\)-dimensional part of \(S_k\). Take the vectors \(x=Zc\) with \(c\) in the span of \(e_1,\dots,e_i\). Then \(x^\dagger Ax\le\lambda_i\|c\|^2+\lambda_n\|Tc\|^2\) and \(\|x\|^2=\|c\|^2+\|Tc\|^2\). Let \(s_i\) be the squared spectral norm of the first \(i\) columns of \(T_k\), so that \(\|Tc\|^2\le s_i\|c\|^2\). The quotient grows with \(\|Tc\|^2/\|c\|^2\), and so

\[
0\le\theta_i-\lambda_i\le(\lambda_n-\lambda_i)\frac{s_i}{1+s_i},\qquad
s_i\le\left(\frac{M}{|\mu_i|}\right)^{2k}\|T_0\|^2 .
\]

The bound on \(s_i\) holds because \(|\mu_1|,\dots,|\mu_i|\) are all at least \(|\mu_i|\). The bound on the Ritz value thus falls with the square of the eigenvector factor.

Now let \(\lambda_i\) be simple. A Ritz vector satisfies \(PAy_j=\theta_jy_j\). Its residual \(r_j=Ay_j-\theta_jy_j\) therefore equals \((1-P)Ay_j\); let \(\rho_j=\|r_j\|\). Take the inner product of \(Au_i=\lambda_iu_i\) with \(y_j\), and split \(u_i=Pu_i+(1-P)u_i\) on the left:

\[
\lambda_i\langle y_j,u_i\rangle=\langle y_j,APu_i\rangle+\langle y_j,A(1-P)u_i\rangle
=\theta_j\langle y_j,u_i\rangle+\langle r_j,(1-P)u_i\rangle .
\]

The first term follows from \(\langle y_j,APu_i\rangle=\langle PAy_j,u_i\rangle\). In the second, \(A\) was moved to the left and \(1-P=(1-P)^2\) was used. Because \(\|(1-P)u_i\|=\sin\varphi_i\), the Cauchy-Schwarz inequality gives

\[
|\theta_j-\lambda_i|\,|\langle y_j,u_i\rangle|\le\rho_j\sin\varphi_i .
\]

The part of \(u_i\) not along \(y_i\) consists of the part outside \(S_k\) and the parts along the other Ritz vectors. If no other \(\theta_j\) equals \(\lambda_i\), then

\[
\begin{aligned}
\sin^2\angle(u_i,y_i)&=\sin^2\varphi_i+\sum_{j\ne i}|\langle y_j,u_i\rangle|^2\\
&\le\sin^2\varphi_i\left[1+\sum_{j\ne i}\frac{\rho_j^2}{(\theta_j-\lambda_i)^2}\right].
\end{aligned}
\]

Here the interior gaps reappear, but in a prefactor. What happens to it depends on the residuals. For \(x=Zc\),

\[
Ax-Z\Lambda_1c=U_2(\Lambda_2T-T\Lambda_1)c .
\]

Since \(Z\Lambda_1c\) lies in \(S_k\), the distance of \(Ax\) from \(S_k\) is at most \(\|\Lambda_2T-T\Lambda_1\|\,\|c\|\), and \(\|c\|\le\|x\|\). Subtracting the midpoint \((\lambda_1+\lambda_n)/2\) from both \(\Lambda_1\) and \(\Lambda_2\) leaves the difference unchanged and makes each of them at most \((\lambda_n-\lambda_1)/2\) in norm. With \(x=y_j\) this yields

\[
\rho_j\le(\lambda_n-\lambda_1)\|T_k\|\to0 .
\]

At the same time \(\theta_j\to\lambda_j\ne\lambda_i\), so the square bracket tends to 1. Since \(y_i\) lies in \(S_k\), \(\sin\angle(u_i,y_i)\) is also at least \(\sin\varphi_i\). The Ritz vector therefore converges at the same rate as the subspace:

\[
\sin\angle(u_i,y_i)\le F_{i,k}\left(\frac{M}{|\mu_i|}\right)^{k}\|t_i^{(0)}\|,\qquad F_{i,k}\to1 ,
\]

where \(F_{i,k}\) is the square root of the bracket. The claim that the gaps inside the block play no role is true of the rate, not of the prefactor. A small gap \(\delta\) can cost a delay, which ends once the residuals of the neighbouring Ritz vectors and the errors of their Ritz values have fallen well below \(\delta\), since then \(|\theta_j-\lambda_i|\) is of order \(\delta\) or larger and \(\rho_j\) is small against it. Because both residuals and Ritz value errors are bounded by geometrically falling quantities, the delay grows at most like \(\ln(1/\delta)\).

If \(\lambda_i\) is degenerate, single eigenvectors are undefined and so is the limit of a single Ritz vector. Let \(\mathcal C\) be the set of indices of the degenerate level. It lies wholly inside the block, since \(|\mu_m|>M\). The same decomposition, with the sum restricted to \(j\notin\mathcal C\), bounds the angle between \(u_i\) and the span of the \(y_j\) with \(j\in\mathcal C\). The eigenspace then converges at the rate \(M/|\mu_i|\).

The Rayleigh-Ritz step is what gives the individual vectors this rate. Since \(S_k\) does not depend on the rotations, in exact arithmetic one such step after the last sweep yields the same Ritz vectors as a step in every sweep. If the block is only orthonormalized by a QR factorization, the first column stays proportional to \(p(A)^kx\), where \(x=\sum_ja_ju_j\) is the first starting column, because the triangular factor does not mix later columns into it. Its angle \(\alpha\) to \(u_1\) obeys

\[
\tan^2\alpha=\sum_{j\ge2}\left|\frac{a_j}{a_1}\right|^2\left(\frac{\mu_j}{\mu_1}\right)^{2k},
\]

so its factor per sweep tends to \(|\mu_2/\mu_1|\) if \(a_1,a_2\ne0\) and \(|\mu_2|>|\mu_3|\). The subspace is the same as before, but the column does not make use of it.

A suitable filter is built from the Chebyshev polynomial \(T_d(z)\), which equals \(\cos(d\arccos z)\) for \(|z|\le1\) and \(\cosh(d\,\operatorname{arccosh}z)\) for \(z\ge1\). (The degree \(d\) as index distinguishes it from the matrix \(T_k\).) To damp the interval \([a,b]\), with \(b\) above the whole spectrum, set

\[
p(t)=T_d\!\left(\frac{c-t}{e}\right),\qquad c=\frac{a+b}{2},\qquad e=\frac{b-a}{2}.
\]

Inside the interval \(|p|\le1\). Below it the argument exceeds 1 and grows as \(t\) falls, so lower levels are amplified more. The recurrence \(T_{d+1}(z)=2zT_d(z)-T_{d-1}(z)\) applies the filter with \(d\) multiplications by \(A\).

Take one particle in the potential \(V(x)=(x^2-w^2)^2/(8w^2)\) with \(w=4\) bohr, in hartree atomic units. The barrier is \(w^2/8=2\) Eh high. A three-point kinetic energy on 79 grid points with spacing 0.2 bohr gives a matrix with the lowest levels 0.481830, 0.482023, 1.354937, 1.369078 and 1.977844 Eh. These are levels of the grid model. A block of \(m=4\) holds two tunnelling doublets, with splittings of \(1.93\times10^{-4}\) and \(1.41\times10^{-2}\) Eh.

With \(d=10\) and the damped interval from 3.000 to 65.708 Eh, \(c=34.354\) Eh and \(e=31.354\) Eh. For the lowest level the argument is \((34.354-0.482)/31.354=1.0803\), and \(\mu_1=\cosh(10\,\operatorname{arccosh}1.0803)\approx26.8\) (26.8079 with the unrounded argument). Level 5 still lies below the interval and has \(\mu_5=6.421\), the largest unwanted value, so \(M=\mu_5\). The predicted factors are

\[
\frac{M}{\mu_1}=\frac{6.4208}{26.8079}=0.2395,\qquad
\frac{M}{\mu_4}=\frac{6.4208}{12.4294}=0.5166 .
\]

The start block is chosen so that all elements of \(T_0\) are \(\pm1\), which makes every unwanted level equally present. The measured late factors of the Ritz vectors are 0.2391, 0.2391, 0.5095 and 0.5166, against limits of 0.2395, 0.2395, 0.5095 and 0.5166. For state 1 the approach is as follows.

| Sweep | \(\sin\varphi_1\) | \(\sin\angle(u_1,y_1)\) | \(\rho_2\) (Eh) |
|---|---|---|---|
| 2 | \(6.29\times10^{-2}\) | \(5.00\times10^{-1}\) | \(2.21\times10^{-1}\) |
| 4 | \(3.50\times10^{-3}\) | \(6.85\times10^{-2}\) | \(5.57\times10^{-3}\) |
| 6 | \(1.94\times10^{-4}\) | \(3.24\times10^{-4}\) | \(2.92\times10^{-4}\) |
| 8 | \(1.09\times10^{-5}\) | \(1.10\times10^{-5}\) | \(1.64\times10^{-5}\) |

At sweep 4 the subspace already contains \(u_1\) well, but the Ritz vector is about 20 times worse, which the bound allows, since the residual of its partner is still 29 times the splitting. At sweep 6 that ratio is \(2.92/1.93=1.51\). The partner term alone, with \(\theta_2\) replaced by \(\lambda_2\), then gives the prefactor \(\sqrt{1+1.51^2}=1.81\) in the bound; the actual ratio of the two sines is 1.67. By sweep 8 the two sines agree to better than one per cent.

To isolate the role of the gap, level 2 is moved by adding a multiple of \(u_2u_2^\dagger\) to the Hamiltonian, which leaves all other levels and all eigenvectors in place. The settling sweep in the next table is the one from which the Ritz sine stays below 1.1 times the subspace sine, as far as rounding permits the comparison.

| \(\lambda_2-\lambda_1\) (Eh) | Ritz factor | QR-only factor | Settling sweep |
|---|---|---|---|
| 0.3 | 0.2391 | 0.78540 | 2 |
| 0.03 | 0.2391 | 0.97681 | 4 |
| 0.003 | 0.2391 | 0.99766 | 5 |
| \(1.93\times10^{-4}\) | 0.2391 | 0.99985 | 7 |

The Ritz factor does not respond to a gap reduced by more than a factor of 1000; the delay grows by five sweeps. The QR-only factor follows \(\mu_2/\mu_1\), and for the true doublet it means roughly 15,000 sweeps per decimal digit, against 1.6 with Rayleigh-Ritz. With level 2 placed exactly on level 1, the angle between \(u_1\) and the span of the two lowest Ritz vectors again falls by 0.2391 per sweep.

The rate is an asymptotic statement, and a random start block shows this. In its column \(t_1^{(0)}\) the component on level 5 is 0.557 in magnitude and that on level 6 is 1.449. The subspace angle of state 1, followed far down, falls by 0.2393 per sweep. The Ritz vector is measured earlier, over sweeps 8 to 11, the last before its sine drops below a chosen cutoff of \(3\times10^{-8}\); there it falls by 0.2356, which is 1.6 per cent below the limit 0.2395. The Ritz vector of state 2, over sweeps 7 to 10, falls by 0.2325, 2.9 per cent below the same limit. For the random start the numerical check holds only the subspace angles to within 2 per cent of the limit; the Ritz vectors are held to it only for the start with elements \(\pm1\). For state 1 the shortfall comes from the level-6 component, which dies faster. With \(\mu_6/\mu_5=5.0417/6.4208=0.785\), its ratio to the level-5 component is \((1.449/0.557)\,0.785^k\), that is 0.376 at sweep 8 and 0.182 at sweep 11, and the factor becomes \(0.2395\,[(1+0.182^2)/(1+0.376^2)]^{1/6}=0.2356\). For state 2 the subspace sine falls by 0.2332 over sweeps 7 to 10, and the ratio of Ritz sine to subspace sine, dropping from 1.008 to 1.000, supplies the rest.

If the lower edge \(a\) is placed between \(\lambda_m\) and \(\lambda_{m+1}\), all unwanted levels are damped, \(M\le1\), and

\[
\sin\varphi_i\le\frac{\|t_i^{(0)}\|}{p(\lambda_i)^k} .
\]

With the edge at 1.6735 Eh the largest unwanted \(|\mu_j|\) is 0.99928, while level 5 itself has only 0.18965, so here \(M\) is not \(|p(\lambda_{m+1})|\). The guaranteed factors are 0.1312 for state 1 and 0.4741 for state 4. After ten sweeps from the random start, the subspace sine of state 4 is \(3.2\times10^{-3}\), below its bound of \(7.2\times10^{-3}\). State 4 remains the slowest because it lies closest to the edge: what limits a wanted vector is its filtered distance from the levels outside the block. The numerical check tests the bounds on angles, Ritz values, residuals and Ritz vectors sweep by sweep for both filters.

## Values computed for the example and the checks

```
grid points 79, spacing 0.2 bohr, well position 4.0 bohr
barrier height 2.000 Eh
block size m = 4, filter degree 10
damped interval 3.000 to 65.708 Eh
level 1: 0.481830 Eh, filtered value 26.8079
level 2: 0.482023 Eh, filtered value 26.8039
level 3: 1.354937 Eh, filtered value 12.6013
level 4: 1.369078 Eh, filtered value 12.4294
level 5: 1.977844 Eh, filtered value 6.4208
level 6: 2.166370 Eh, filtered value 5.0417
splitting of lower doublet 1.9301e-04 Eh
splitting of upper doublet 1.4141e-02 Eh
random start, graph column of state 1: level 5, level 6 components
  0.557, 1.449
random start, factor per sweep: subspace, Ritz vector, limit
  state 1: 0.2393, 0.2356, 0.2395
  state 2: 0.2391, 0.2325, 0.2395
  state 3: 0.5096, 0.5095, 0.5095
  state 4: 0.5166, 0.5166, 0.5166
balanced start, Ritz-vector factor per sweep: measured, limit
  state 1: 0.2391, 0.2395
  state 2: 0.2391, 0.2395
  state 3: 0.5095, 0.5095
  state 4: 0.5166, 0.5166
balanced start, state 1: sweep, sine to subspace, to Ritz vector,
  residual of Ritz vector 2 (Eh), Ritz value 1 error (Eh)
   1 3.303e-01 7.712e-01 7.983e+00 9.28e-01
   2 6.294e-02 4.997e-01 2.207e-01 6.38e-03
   4 3.502e-03 6.845e-02 5.574e-03 1.76e-05
   6 1.938e-04 3.235e-04 2.922e-04 5.65e-08
   8 1.094e-05 1.098e-05 1.643e-05 1.80e-10
  10 6.237e-07 6.237e-07 9.353e-07 5.83e-13
  12 3.569e-08 3.569e-08 5.350e-08 2.55e-15
level 2 moved; gap 2-1 (Eh), Ritz factor, QR-only factor,
  ratio mu2/mu1, sweep from which Ritz/subspace sine < 1.1
  3.0000e-01 0.2391 0.78540 0.78540 2
  3.0000e-02 0.2391 0.97681 0.97681 4
  3.0000e-03 0.2391 0.99766 0.99766 5
  1.9301e-04 0.2391 0.99985 0.99985 7
exact degeneracy, factor to Ritz pair: 0.2391
second filter, random start: damped from 1.6735 Eh
  largest unwanted |filtered value| 0.99928
  |filtered value| of level 5 0.18965
  state 1: guaranteed factor 0.1312
    subspace sine after 10 sweeps 2.995e-09, bound 9.058e-09
  state 4: guaranteed factor 0.4741
    subspace sine after 10 sweeps 3.158e-03, bound 7.228e-03
```
